# High-Frequency Hysteresis of an Ideal Current-Driven Memristor, part 2

An ideal memristor has voltage $v=M(q)\,i$ with $dq/dt=i$, where $M$ is its resistance and $q$ the charge passed. We ask how the area of its hysteresis loop depends on frequency, first for the ideal device and then with effects it leaves out. The current is $i=I_0\sin\theta$, with $\theta=\omega t$, $f=\omega/2\pi$ and $I_0$ fixed. The charge starts at $q_0$ and follows $q=q_c-a\cos\theta$, with $a=I_0/\omega$ and $q_c=q_0+a$. Primes on $M$ denote derivatives with respect to $q$. Units are SI unless shown.

The signed area of the lobe with $i>0$, positive if traced clockwise with $i$ horizontal and $v$ vertical, is

$$A=\int v\,di=I_0^2\int_0^\pi M(q_c-a\cos\theta)\,\sin\theta\cos\theta\,d\theta. \tag{6}$$

For smooth $M$,

$$A=-\frac23\frac{I_0^3M'(q_0)}{\omega}-\frac23\frac{I_0^4M''(q_0)}{\omega^2}+O(\omega^{-3}). \tag{18}$$

The midpoint formula $A\approx-(2/3)I_0^3M'(q_c)/\omega$ is more accurate. Its first relative correction is

$$\frac{a^2M'''(q_c)/15}{(2/3)M'(q_c)}=\frac{a^2M'''(q_c)}{10\,M'(q_c)}. \tag{17}$$

To leading order, the largest voltage separation of the branches is

$$|\Delta v|_{\max}=\frac{|M'(q_c)|I_0^2}{\omega}. \tag{20}$$

"The second lobe" showed that the half-cycle with $i<0$ has signed area $-A$.

The example is an oxide film of thickness $D$, with material constants borrowed roughly from Cu$_2$O. Mobile vacancies are assumed to make a fraction $x$ of the thickness more conducting, while the rest holds none and conducts by other carriers. This assumption matters. In Cu$_2$O copper vacancies supply holes, and if they supplied all the holes in both parts, the conductivity would be proportional to their density. Their drift flux would then be the same in both parts, so the current would not move the boundary and this mechanism would give no lobe. The film resistance is $R_{\rm on}$ at $x=1$ and $R_{\rm off}$ at $x=0$:

$$M=R_{\rm on}x+R_{\rm off}(1-x)=R_{\rm off}-\Delta R\,x,\qquad \Delta R=R_{\rm off}-R_{\rm on}. \tag{23}$$

Positive current enlarges the conducting part. With ion mobility $\mu$, the assumed drift law is

$$D\frac{dx}{dt}=\frac{\mu R_{\rm on}i}{D}\,4x(1-x). \tag{24}$$

It gives

$$\frac{dx}{dq}=\frac{x(1-x)}{Q_s},\qquad Q_s=\frac{D^2}{4\mu R_{\rm on}}. \tag{25}$$

Hence $\ln[x/(1-x)]=q/Q_s$, with $q=0$ at $x=1/2$. With $u=x(1-x)$,

$$M'=-\frac{\Delta R\,u}{Q_s},\quad M''=-\frac{\Delta R\,u(1-2x)}{Q_s^2},\quad M'''=-\frac{\Delta R\,u(1-6u)}{Q_s^3}. \tag{26}$$

### Numbers for one film

Take $D=200$ nm, circular contacts of radius $r=2\ \mu$m, $R_{\rm on}=10$ k$\Omega$, $R_{\rm off}=30$ k$\Omega$, $\mu=10^{-10}$ cm$^2$/Vs, $I_0=20\ \mu$A and temperature $T=300$ K. These are round model values. In SI units,

$$Q_s=\frac{(2\times10^{-7})^2}{4\times10^{-14}\times10^4}\ \mathrm C=10^{-4}\ \mathrm C=100\ \mu\mathrm C. \tag{27}$$

Let each run start at $x=0.30$. Then $q_0=100\ln(0.30/0.70)=-84.7\ \mu$C, $M(q_0)=30-20\times0.30=24$ k$\Omega$, and

$$M'(q_0)=-\frac{20\,000\times0.21}{100}=-42\ \Omega/\mu\mathrm C,\qquad M''(q_0)=-42\times\frac{0.40}{100}=-0.168\ \Omega/\mu\mathrm C^2. \tag{28}$$

At 1 Hz, $\omega=6.283$ rad/s, and the leading area is

$$A\approx\frac23\,\frac{(4.2\times10^7)(2\times10^{-5})^3}{6.283}\ \mathrm W=3.57\times10^{-8}\ \mathrm W=35.7\ \mathrm{nW}. \tag{29}$$

One nanowatt is here one microampere times one millivolt. The table compares the two leading formulas with the area found by integrating equation (24) and $v\,di$ numerically in time with a high-order Runge–Kutta method. The starting state and $I_0$ are the same in all rows.

| $f$ (Hz) | $A$, numerical (nW) | slope at $q_0$ (nW) | slope at $q_c$ (nW) |
|---|---|---|---|
| 0.1 | 394.5 | 356.5 | 396.1 |
| 1 | 36.10 | 35.65 | 36.10 |
| 10 | 3.570 | 3.565 | 3.570 |

By equation (18), the first correction relative to the formula with slope at $q_0$ is $aM''/M'$. At 0.1 Hz the charge amplitude is $31.8\ \mu$C, which gives $31.8\times0.168/42=12.7\%$. The numerical excess is 10.6%, because higher terms are not yet negligible. At 1 Hz both values are 1.3%.

The midpoint formula at 0.1 Hz is too large by 0.4%. Equation (17) accounts for this. There $q_c=-52.9\ \mu$C, so $x=0.371$ and $u=0.233$. Equation (26) gives $M'''/M'=(1-6u)/Q_s^2=-0.40/Q_s^2$, and the relative correction is $(0.318)^2(-0.40)/10=-0.4\%$.

The largest branch separation at 1 Hz, from equation (20), is 2.71 mV. It occurs at $i=I_0/\sqrt2=14.1\ \mu$A, where the voltage itself is about 0.34 V. The loop is already thin.

Although $A$ has the unit of power, it is not the dissipated power. That is the average of $vi$,

$$P=\frac{I_0^2}{2\pi}\int_0^{2\pi}M(q)\sin^2\theta\,d\theta\;\longrightarrow\;\frac12M(q_0)I_0^2, \tag{30}$$

since $M(q)$ approaches $M(q_0)$ throughout the cycle. The limit is $24\,000\times(2\times10^{-5})^2/2=4.8\ \mu$W. The loop closes while the heating remains.

### Parallel capacitance

A capacitance $C$ in parallel with the film takes the current $C\,dv/dt$. For a fixed resistance $M$ the circuit obeys $v+MC\,dv/dt=MI_0\sin\theta$. With $s=\omega MC$, the steady solution is

$$v=\frac{MI_0}{1+s^2}(\sin\theta-s\cos\theta). \tag{31}$$

To confirm it, add $s\,dv/d\theta$: the cosine terms cancel, and the sine terms combine to $(1+s^2)\sin\theta$. The voltage is not zero when $i=0$, so the loop is no longer pinched. The half-cycle path can be closed along the line $i=0$, where $di=0$ and nothing is added to the area. Since $\int_0^\pi\cos^2\theta\,d\theta=\pi/2$, for $s\ll1$

$$A_C=-\frac\pi2I_0^2M^2\omega C. \tag{32}$$

For a memristor with small charge swing and small $s$, the two areas add. Corrections that contain both the capacitance and the variation of $M$ are of higher order. In this example $M'<0$, so the signed areas oppose each other. They cancel when $(2/3)|M'|I_0^3/\omega=(\pi/2)I_0^2M^2\omega C$, that is, at

$$\omega_*=\sqrt{\frac{4|M'|I_0}{3\pi CM^2}}. \tag{33}$$

The film itself, with a relative permittivity of about 7, has a capacitance of only 3.9 fF. Contact pads and leads matter more. For a rough stray value of 10 pF,

$$\omega_*=\sqrt{\frac{4(4.2\times10^7)(2\times10^{-5})}{3\pi(10^{-11})(2.4\times10^4)^2}}\approx249\ \mathrm{rad/s}, \tag{34}$$

or 39.6 Hz. The ratio $|A_C/A|$ equals $(\omega/\omega_*)^2$. It is 0.06% at 1 Hz and 6% at 10 Hz. Above about 40 Hz the capacitive part is the larger of the two. If no other effect contributes, the magnitude of the half-cycle area then grows with frequency as long as $s\ll1$. At $\omega_*$ itself the signed area of the half-cycle with $i>0$ is zero, but the loop has not closed.

The two parts can be separated by symmetry. The memristive area changes sign in the second half-cycle, as shown under "The second lobe". The capacitive area does not, because $\cos^2\theta$ has the same integral there. To this order, half the difference of the two half-cycle areas is the memristive part. The conditions are that the stray capacitance is linear, that the voltage of the film at a given state is odd in the current, and that $s$ and the charge swing are small.

### Relaxation of the stored state

Vacancies also diffuse. Their diffusion constant follows from the Einstein relation, $\mathcal D=\mu k_BT/e$, where $k_B$ is Boltzmann's constant and $e$ the elementary charge. Equation (23) lets the number of vacancies change with $x$. For a rough time scale, suppose instead that none pass through the electrodes. The slowest density pattern is then $\cos(\pi z/D)$, with $z$ the depth. The diffusion equation makes it decay at the rate

$$\Gamma=\frac{\pi^2\mu k_BT}{eD^2}=\frac{\pi^2(10^{-14})(0.02585)}{(2\times10^{-7})^2}\ \mathrm{s^{-1}}=0.064\ \mathrm{s^{-1}}, \tag{35}$$

which corresponds to a time of 16 s. This ignores the charge of the vacancies. If they are screened by holes that they themselves supply, the two diffuse together at nearly twice this rate, and the time is about 8 s. This pattern leaves the number of vacancies unchanged. If the local resistivity is a smooth function of their density, a weak pattern therefore changes the series resistance only in second order, and that change decays at $2\Gamma$. Here $\Gamma$ serves only as a rough scale for the loss of memory. The simplest model with such a scale, which is assumed and not derived from the diffusion equation, replaces the charge by a state variable $y$, measured from equilibrium, which obeys $dy/dt=i-\Gamma y$. Its steady response is

$$y=I_0\,\frac{\Gamma\sin\theta-\omega\cos\theta}{\omega^2+\Gamma^2}. \tag{36}$$

Substitution confirms this: in $\omega\,dy/d\theta+\Gamma y$ the cosine terms cancel, and the sine terms give $I_0\sin\theta$. For small $y$ the resistance is a constant plus $M'y$. The constant has no lobe. The part of $y$ in $\sin\theta$ leads to $\int_0^\pi\sin^2\theta\cos\theta\,d\theta=0$. The part in $\cos\theta$ leads to $\int_0^\pi\sin\theta\cos^2\theta\,d\theta=2/3$. Hence

$$A=-\frac23\,\frac{I_0^3M'}{\omega}\,\frac{1}{1+\Gamma^2/\omega^2}. \tag{37}$$

In this linear model the steady factor is 0.990 at 0.1 Hz and 0.9999 at 1 Hz. A run that starts away from equilibrium is affected much more. Suppose that equilibrium lies at $x=0.50$. At the start, $x=0.30$, one then has $y=-84.7\ \mu$C, and relaxation adds a drift $\Gamma|y|=5.4\ \mu$C/s to the rate of change of the state. This is 27% of $I_0$. During a fast half-cycle the drift adds $\Gamma|y|\theta/\omega$ to $y$. The integral of $\theta\sin\theta\cos\theta$ is $-\pi/4$ over either half-cycle, so each signed area gains $-(\pi/4)I_0^2M'\Gamma|y|/\omega$. Relative to the leading area this is $(3\pi/8)\,\Gamma|y|/I_0$, or about 32%. This fraction does not fall as the frequency rises. It requires a small charge swing and a half-cycle much shorter than $1/\Gamma$, and 0.1 Hz is too slow for it. The first lobe becomes larger and the second smaller, and half the difference of their signed areas is free of the drift to this order.

In this model the drift fades by a factor $e$ in about 16 s, or 16 cycles at 1 Hz. Once the state has settled around $x=0.50$, $u$ has risen from 0.21 to 0.25, and the leading area at fixed frequency is 19% larger than the value for $x=0.30$.

Diffusion also limits the picture of a sharp boundary. In a half-cycle at 1 Hz the boundary moves by only 2.7 nm, while the diffusion length $\sqrt{2\mathcal Dt}$ for $t=0.5$ s is 16 nm. The effect on the resistance depends on how the local resistivity varies with the vacancy density. If the resistivity is linear in the density, spreading at a fixed number of vacancies changes nothing. If the conductivity is linear in it, spreading a sharp boundary over a length $\sqrt{\mathcal Dt}$ lowers the resistance by roughly $\Delta R\sqrt{\mathcal Dt}/D$. This is about 1 k$\Omega$ in the half-cycle, while the current changes the resistance by only 0.27 k$\Omega$. A film that starts with a sharp boundary can therefore drift much faster at first than the linear model says. For these values $x$ is at best an effective state variable, and the areas in the table are those of the ideal model without relaxation.

### Heating and field

A disc at uniform temperature on a thick substrate of thermal conductivity $\kappa$ has the thermal resistance $1/(4\kappa r)$. This is the thermal form of the standard capacitance $8\epsilon r$ of an isolated disc in a medium of permittivity $\epsilon$, halved because heat flows to one side. For a glassy substrate with roughly $\kappa=1.4$ W/(m K), the mean power of $4.8\ \mu$W heats the film by 0.43 K. If the ion mobility varies as $e^{-E_a/k_BT}$, a small rise $\delta T$ changes it by the fraction $E_a\,\delta T/(k_BT^2)$. With a rough activation energy $E_a=0.5$ eV this is 2.8%. The area rises by more than this mean fraction. The temperature of so small a contact follows the power closely at these frequencies, so the temperature rise is nearly $2\sin^2\theta$ times its mean. The state moves at a rate proportional to $\mu\sin\theta$, and integrating equation (6) by parts gives this rate the weight $\sin^2\theta$. For a small charge swing at a given $x$, the mean fraction is therefore multiplied by $2\int_0^\pi\sin^5\theta\,d\theta\big/\int_0^\pi\sin^3\theta\,d\theta=8/5$, and the area rises by about 4.5%.

The film resistance itself also depends on temperature, which the model leaves out. Suppose that heating lowers it by a mean fraction $\eta$ and that the temperature oscillation lags the power by a small phase $\varphi$. The resistance then contains the term $\eta M\cos(2\theta-\varphi)$, which by equation (6) adds the area $(\pi/4)I_0^2M\eta\varphi$ to each half-cycle. For example, $\eta=0.01$ and $\varphi=0.01$ give 0.75 nW, more than the capacitive area at 10 Hz. Like the capacitive area, it has the same sign in both half-cycles.

The peak field in the resistive part is $R_{\rm off}I_0/D=0.030$ MV/cm. For ions that hop a distance $h$, the field lowers the barrier in one direction and raises it in the other by $ehE/2$, where $E$ is the field. The net rate is proportional to $\sinh w$ with $w=ehE/(2k_BT)$, and linear drift is its small-$w$ limit. For $h=0.3$ nm the excess $\sinh w/w-1$ is 0.005%, which is negligible here.

### Conduction that is not ohmic

Injected holes may carry part of the current. The limiting case, in which all carriers are injected, follows from $J=\rho_c\mu_hE$ and $\epsilon\,dE/dz=\rho_c$, where $J$ is the current density, $\rho_c$ the charge density, $\mu_h$ the hole mobility and $\epsilon$ now the film permittivity. Eliminating $\rho_c$ gives $J=(\epsilon\mu_h/2)\,d(E^2)/dz$. With $E=0$ at the injecting contact, $E=\sqrt{2Jz/(\epsilon\mu_h)}$. Integrating over the thickness gives the voltage $V=(2/3)\sqrt{2J/(\epsilon\mu_h)}\,D^{3/2}$, so

$$J=\frac98\,\frac{\epsilon\mu_hV^2}{D^3}. \tag{38}$$

For $\mu_h=1$ cm$^2$/Vs and the peak voltage $24\ \mathrm{k}\Omega\times20\ \mu\mathrm A=0.48$ V, this limiting current is 13% of $I_0$. This limit is not simply added to the ohmic current. With a background hole charge density $\rho_0$ one has $\epsilon\,dE/dz=\rho_c-\rho_0$, and the field rises from zero to its ohmic value $E_0$ over the length $L=\epsilon E_0/\rho_0$, about 22 nm here. For $L\ll D$ this lowers the peak voltage by the fraction $L/(2D)$, about 6%. The estimate ignores hole diffusion, although the Debye length of about 16 nm is comparable to $L$, so it gives only a rough size for the departure from the ohmic law.

The power of $\omega$ survives a more general law $v=V(i,q)$, provided that $V$ is smooth and $dq/dt=i$ still holds. Expand about $q_c$, using $q-q_c=-a\cos\theta$. The term $V(i,q_c)$ is a single curve traced out and back, and it has no area. The next term gives

$$A=-\frac{I_0^2}{\omega}\int_0^\pi\left.\frac{\partial V}{\partial q}\right|_{q_c}\cos^2\theta\,d\theta+O(\omega^{-2}). \tag{39}$$

For $V=M(q)i$ the derivative is $M'I_0\sin\theta$, and the factor $2/3$ returns. Non-ohmic conduction changes the prefactor and its dependence on $I_0$, but not the inverse dependence on frequency, unless the integral vanishes.

### The model beside a real film

The mean resistivity implied by $M(q_0)$ is $M(q_0)\pi r^2/D=151\ \Omega$ cm, a plausible value for Cu$_2$O, whose resistivity varies widely with preparation. The hole mobility used above is low compared with that of good films, and the ohmic law depends on this choice. At 10 cm$^2$/Vs and the same resistance, the limiting current of equation (38) would be 1.3 times $I_0$. With an injecting contact and no traps, the length $L$ would exceed the film thickness, charge from the contact would set the resistance in place of equation (23), and the areas calculated here would not apply to such a film. The resistance ratio of 3 is small for a resistive switch. The ion mobility is an effective value chosen to put the switching on a scale of seconds, and a real one may differ by orders of magnitude. A mobility ten times smaller would reduce the leading area at 1 Hz, for the same $x$ and $I_0$, from 36 to 3.6 nW, and would lower $\omega_*$ by $\sqrt{10}$. A doubtful assumption is that, at a given state, the change of state depends only on the charge passed and not on the size of the current. Many switches change through narrow filaments and respond strongly only above a threshold. If the state did not move at all below the threshold, the memristive lobe there would be zero instead of 36 nW. Contact barriers, also left out, can add their own non-ohmic behaviour and charge storage.
